# Step Quantum Well Design for Doubly Resonant Second-Harmonic Generation

**Common data.** An electron of constant effective mass $m=0.07\,m_e$ moves along the growth direction $z$ in the conduction-band potential

$$V(z)=\begin{cases}V_B & z<0\\ 0 & 0<z<a\\ V_s & a<z<a+b\\ V_B & z>a+b\end{cases}\qquad 0<V_s<V_B .$$

The barrier is $V_B=400$ meV. The well is to double light of photon energy $\hbar\omega=120$ meV with both the one-photon and the two-photon step resonant, so its three lowest levels must obey $E_2-E_1=E_3-E_2=\hbar\omega$. The widths $a$, $b$ and the step height $V_s$ are free. Write $z_{ij}=\langle i|z|j\rangle$, with real wavefunctions, and $E_{ij}=E_i-E_j$. The parameters are round values for a GaAs-like well. Band bending, electron–electron shifts of the resonances, nonparabolicity, mass changes at interfaces and tunnelling between neighbouring wells are left out.

## Part (a): the levels

**Question.** Find the equation for the bound levels. How many design freedoms remain after the spacing conditions, and how does $z_{12}z_{23}z_{31}$ scale with $m\omega$?

**Answer.** For a bound energy $0<E<V_B$ define

$$k=\frac{\sqrt{2mE}}{\hbar},\quad \kappa=\frac{\sqrt{2m(V_B-E)}}{\hbar},\quad q=\frac{\sqrt{2m(V_s-E)}}{\hbar}.$$

In the left barrier $\psi\propto e^{\kappa z}$, so $\psi'/\psi=\kappa$ at $z=0$. In the deep layer $\psi\propto\sin(kz+\theta)$, which requires $k\cot\theta=\kappa$, or $\theta=\arctan(k/\kappa)$.

If $E<V_s$, let $s=a+b-z$ be the distance from the right end of the step. Decay in the right barrier requires $d\psi/ds=\kappa\psi$ at $s=0$, hence

$$\psi\propto\cosh qs+\frac{\kappa}{q}\sinh qs .$$

At $z=a$, where $s=b$, continuity of $\psi'/\psi$ gives, since $d/dz=-d/ds$,

$$k\cot(ka+\theta)=-q\,\frac{\kappa+q\tanh qb}{q+\kappa\tanh qb}.$$

If $E>V_s$, put $q=ik_2$ with $k_2=\sqrt{2m(E-V_s)}/\hbar$. Then $\tanh qb=i\tan k_2b$, and

$$k\cot(ka+\theta)=-k_2\,\frac{\kappa-k_2\tan k_2b}{k_2+\kappa\tan k_2b}.$$

Level $n$ is the root whose wavefunction has $n-1$ nodes.

Three parameters under two independent conditions leave a one-parameter family. With $z=lx$ and $l=\sqrt{\hbar/m\omega}$,

$$\frac{H}{\hbar\omega}=-\frac12\frac{d^2}{dx^2}+\frac{V}{\hbar\omega}.$$

The dipole product is therefore $l^3\propto(m\omega)^{-3/2}$ times a number fixed by the scaled shape of the well. Here $l=3.012$ nm and $l^3=27.32\ \text{nm}^3$.

## Part (b): dipoles from the interfaces

**Question.** Express $z_{ij}$, $i\ne j$, through the wavefunctions at the three interfaces. When does symmetry make the product vanish?

**Answer.** Since $[p^2,z]=-2i\hbar p$ and $[V,p]=i\hbar V'$,

$$[H,z]=-\frac{i\hbar}{m}p,\qquad [H,[H,z]]=-\frac{i\hbar}{m}[V,p]=\frac{\hbar^2}{m}V'.$$

Between energy eigenstates each commutator with $H$ supplies a factor $E_i-E_j$. The derivative of the potential is a delta function at each jump:

$$V'=-V_B\delta(z)+V_s\delta(z-a)+(V_B-V_s)\delta(z-a-b).$$

Therefore

$$z_{ij}=\frac{\hbar^2}{m(E_i-E_j)^2}\Big[-V_B\psi_i\psi_j\big|_0+V_s\psi_i\psi_j\big|_a+(V_B-V_s)\psi_i\psi_j\big|_{a+b}\Big].$$

The wavefunctions must be normalised over the whole axis, barrier tails included.

If $V_s\to0$ or $V_s\to V_B$, the well becomes mirror symmetric. If state 3 is still bound, states 1 and 3 then have equal parity, $z_{31}=0$, and the product vanishes. The step is needed to break this symmetry.

## Part (c): the best step well

**Question.** State the condition for a maximum of $P=|z_{12}z_{23}z_{31}|$ along the family, and find the best well numerically.

**Answer.** Let $g_1=E_{21}-\hbar\omega$ and $g_2=E_{32}-\hbar\omega$, as functions of $(a,b,V_s)$ in scaled units. A displacement that keeps both at zero is perpendicular to both gradients, so it lies along $\mathbf t=\nabla g_1\times\nabla g_2$. An interior maximum therefore needs

$$\mathbf t\cdot\nabla P=0,\qquad g_1=g_2=0 .$$

A scan over $a$, solving the spacing conditions for $b$ and $V_s$ each time, gives for example:

| $a$ (nm) | $b$ (nm) | $V_s$ (meV) | $P$ (nm³) |
|---|---|---|---|
| 3.0 | 7.81 | 198 | 3.03 |
| 4.0 | 7.16 | 153 | 3.67 |
| 4.5 | 6.54 | 133 | 3.75 |
| 5.0 | 5.91 | 116 | 3.54 |
| 7.0 | 4.22 | 116 | 1.64 |

Refinement gives $a=4.39$ nm, $b=6.69$ nm and $V_s=137$ meV, with levels at 86.4, 206.4 and 326.4 meV. Level 1 lies below the step; levels 2 and 3 lie above it. The dipoles give

$$P=1.719\times2.711\times0.806\ \text{nm}^3=3.75\ \text{nm}^3=0.1374\,l^3 .$$

Diagonalising the Hamiltonian on a grid, without the interface formula, gives the same product to this accuracy. This is the largest value found in the scanned range; a numerical scan does not prove a global maximum. The maximum is broad: at $a=5.0$ nm, with $b$ and $V_s$ readjusted, the product is 6% below its peak.

## Part (d): how much could another shape gain?

**Question.** Derive an upper bound on $P$ for any one-dimensional, constant-mass well with the same equal spacing. Compare the step well and the harmonic oscillator with it.

**Answer.** From part (b), $[z,[H,z]]=-(i\hbar/m)[z,p]=\hbar^2/m$. Expanding the same commutator gives $2zHz-z^2H-Hz^2$. Its expectation value in state $k$, with a complete set inserted, yields

$$\frac{2m}{\hbar^2}\sum_n(E_n-E_k)|z_{nk}|^2=1 .$$

The sum includes the continuum. Call each term the oscillator strength $f_{kn}$. With $x_{ij}=z_{ij}/l$, a transition of energy $\nu\hbar\omega$ has $f=2\nu x^2$.

For $k=1$ every term is non-negative. Keeping two of them gives

$$2x_{12}^2+4x_{13}^2\le1 .$$

For $k=2$ the one downward term is $-2x_{12}^2$. Dropping the non-negative terms above state 3 gives

$$-2x_{12}^2+2x_{23}^2\le1 .$$

Set $u=x_{12}^2$, so $0\le u\le\tfrac12$. Then

$$\frac{P^2}{l^6}\le u\,\frac{1-2u}{4}\,\frac{1+2u}{2}=\frac{u(1-4u^2)}8 .$$

The derivative $(1-12u^2)/8$ vanishes at $u=1/\sqrt{12}$, where the second derivative $-3u$ is negative. There $1-4u^2=2/3$, so

$$P\le\left(\frac{1}{12\sqrt{12}}\right)^{1/2}l^3=\frac{l^3}{\sqrt{24\sqrt3}}=0.1551\,l^3 .$$

This is $4.24\ \text{nm}^3$ here. The derivation does not show that any potential reaches it.

The step well attains 0.886 of the bound. No other shape, whatever its barrier height, can raise the product by more than $1/0.886-1=13\%$ at this mass and photon energy.

The strengths show where the difference lies. The step well has $f_{12}=0.651$, $f_{13}=0.286$ and $f_{23}=1.621$. At the maximum of the bounding function they would be $2u=0.577$, $1-2u=0.423$ and $1+2u=1.577$. Only the $1\to3$ strength falls short of these values; the $1\to2$ and $2\to3$ strengths exceed them by 13% and 3%. Of the unit strength from state 1, $1-0.651-0.286=0.063$ goes to states above 3.

The harmonic oscillator has equal spacing, but $u=\tfrac12$ uses all the strength of state 1, leaving $z_{13}=0$ and $P=0$. Equal spacing alone is not sufficient.

## Part (e): the second-harmonic susceptibility

**Question.** The wells repeat with period 20 nm and hold $5\times10^{15}$ electrons per m² each, all in subband 1. Both coherences have half-width $\Gamma=5$ meV. For a weak field $\tilde Ee^{-i\omega t}+\text{c.c.}$ along $z$, derive the doubly resonant $\chi^{(2)}$, defined by $\tilde P(2\omega)=\varepsilon_0\chi^{(2)}\tilde E^2$. Compare it with bulk GaAs, roughly $2\times10^{-10}$ m/V.

**Answer.** The electron charge is $-e$, so the perturbation is $+ezE(t)$. The wells are treated as isolated and the subbands as parallel in the layer plane, so all electrons share the same transition energies. With $\rho_{11}=1$ at lowest order, the resonant coherences obey

$$i\hbar\dot\rho_{21}=(E_{21}-i\Gamma)\rho_{21}+e\tilde Ez_{21}e^{-i\omega t},$$

$$i\hbar\dot\rho_{31}=(E_{31}-i\Gamma)\rho_{31}+e\tilde Ez_{32}e^{-i\omega t}\rho_{21}.$$

Insert $\rho_{21}=r_1e^{-i\omega t}$ and $\rho_{31}=r_2e^{-2i\omega t}$:

$$r_1=-\frac{e\tilde Ez_{21}}{E_{21}-\hbar\omega-i\Gamma},\qquad r_2=-\frac{e\tilde Ez_{32}\,r_1}{E_{31}-2\hbar\omega-i\Gamma}.$$

The two minus signs cancel in $r_2$. The polarisation is $\tilde P(2\omega)=-eNz_{13}r_2$, where $N$ is the mean carrier density, so

$$\chi^{(2)}=-\frac{Ne^3}{\varepsilon_0}\frac{z_{12}z_{23}z_{31}}{(E_{21}-\hbar\omega-i\Gamma)(E_{31}-2\hbar\omega-i\Gamma)} .$$

At double resonance the denominator is $(-i\Gamma)^2=-\Gamma^2$, hence

$$\chi^{(2)}=\frac{Ne^3z_{12}z_{23}z_{31}}{\varepsilon_0\Gamma^2}.$$

Reversing the growth direction reverses its sign. With $N=5\times10^{15}/(20\times10^{-9})=2.5\times10^{23}\ \text{m}^{-3}$, and $\Gamma/e=5\times10^{-3}$ V,

$$|\chi^{(2)}|=\frac{(2.5\times10^{23})(1.602\times10^{-19})(3.75\times10^{-27})}{(8.854\times10^{-12})(5\times10^{-3})^2}\approx6.8\times10^{-7}\ \text{m/V}.$$

The ratio to the rough bulk value is about 3400, or three orders of magnitude. It concerns the $zzz$ component at double resonance, for isolated wells. There it varies as $\Gamma^{-2}$: doubling $\Gamma$ to 10 meV would leave about 850.

Isolation is only approximate at this period. Level 3 lies 74 meV below the barrier top, so its wavefunction decays over 2.7 nm in the barrier. Tunnelling through the 9 nm between wells would spread it into a miniband about 5.5 meV wide. Averaging the resonant response over this miniband lowers $|\chi^{(2)}|$ by about 11%. With a 25 nm period the loss from tunnelling is below 1%, but the mean electron density falls by 20%.

The effects left out at the start are not small against $\Gamma$ at this doping and these energies. With background permittivity 11 and the donors at the barrier centres, band bending lowers both $E_{21}$ and $E_{31}$ by about 10 meV. The depolarisation shift raises the $1\to2$ resonance by 2 to 3 meV. A rough energy-dependent mass $m[1+\alpha_{\rm np}(E-V)]$ with $\alpha_{\rm np}=0.65\ \text{eV}^{-1}$ lowers $E_{21}$ by about 5 meV and $E_{31}$ by about 20 meV. A real well grown to the widths of part (c) would therefore miss the double resonance; $a$, $b$ and $V_s$ must be re-solved with these effects included, and the value above is then an estimate of size.

Within the model, two conditions can be checked. The Fermi energy above the bottom of subband 1 is $\pi\hbar^2n_s/m=17$ meV, with $n_s$ the sheet density. This is well below 120 meV, so at low temperature the upper subbands are empty. The field is weak if both couplings, $e|\tilde Ez_{12}|$ and $e|\tilde Ez_{23}|$, are far below $\Gamma$. The larger dipole, $z_{23}$, sets the limit: $|\tilde E|\ll2\times10^6$ V/m. This assumes that populations relax about as fast as the coherences; slower relaxation lowers the limit.

Terms with only one resonant denominator were dropped; they are smaller by order $\Gamma/\hbar\omega$. A test on the driven steady state of the full three-level density matrix, with one common relaxation rate, gives a complex deviation of 6.0% relative to the resonant formula. It falls to 3.0% when $\Gamma$ is halved, as expected. The magnitude at $\Gamma=5$ meV differs by only 0.3%.

## Part (f): absorption and growth error

**Question.** Does the conversion efficiency rise in proportion to $|\chi^{(2)}|^2$? Find the absorption length at $\omega$ for background permittivity $\varepsilon_b=11$. What happens if the deep layer is grown 0.3 nm too thick?

**Answer.** The linear polarisation is $-eNz_{12}r_1$. At resonance $r_1=-ie\tilde Ez_{21}/\Gamma$, so

$$\chi^{(1)}=i\,\frac{Ne^2z_{12}^2}{\varepsilon_0\Gamma}=2.67\,i .$$

For a wave travelling in the layer plane, polarised along $z$ and filling the stack, which is treated here as a uniform medium, the intensity absorption coefficient is

$$\alpha=\frac{2\omega}{c}\,\mathrm{Im}\sqrt{\varepsilon_b+\chi^{(1)}} .$$

Here $\omega/c=0.608\ \mu\text{m}^{-1}$ and $\mathrm{Im}\sqrt{11+2.67i}=0.400$, which give $1/\alpha=2.1\ \mu$m. The pump decays over this short distance, and the harmonic is also absorbed through $z_{13}$. The efficiency therefore does not rise simply as $|\chi^{(2)}|^2$: a transparent bulk crystal can use a much longer path if phase matched.

With the thicker layer, and the wells again treated as isolated, $E_{21}=121.5$ meV and $E_{32}=112.6$ meV. The detunings are $+1.5$ meV at $\omega$ and $121.5+112.6-240=-5.9$ meV at $2\omega$. The resonance factor becomes

$$\frac{\Gamma^2}{\sqrt{(1.5^2+5^2)(5.9^2+5^2)}\ \text{meV}^2}=\frac{25}{40.4}=0.62 .$$

The computed $|\chi^{(2)}|$ keeps 0.65 of its design value, so the dipole product has risen by about 5%. This does not contradict part (c), because the altered well has left the equal-spacing family. The remaining value, $4.4\times10^{-7}$ m/V, is still about 2200 times the rough bulk figure. At an unchanged 20 nm period, tunnelling between the wells would change the fraction kept to about 0.75 of a somewhat lower design value, leaving nearly the same susceptibility.

## Table of computed values

```
mass 0.07 m_e; barrier 400 meV; photon 120 meV
half-width Gamma 5.0 meV; background permittivity 11
sheet density 5.0e+15 m^-2; period 20 nm
length unit l = 3.0119 nm; l^3 = 27.322 nm^3
equal-spacing wells (best found at each a):
a (nm)  b (nm)  step (meV)  E1 (meV)  |product| (nm^3)
 3.00   7.808    197.71    139.19    3.0274
 3.50   7.630    174.76    116.46    3.4030
 4.00   7.158    152.80     98.10    3.6737
 4.50   6.540    132.74     83.35    3.7470
 5.00   5.905    116.18     71.76    3.5365
 5.50   5.333    105.07     63.03    3.1105
 6.00   4.850    100.68     56.70    2.6029
 6.50   4.469    103.89     52.18    2.1023
 7.00   4.220    116.22     48.91    1.6372
 7.50   4.201    140.61     46.44    1.1984
 8.00   4.756    181.74     44.45    0.7491
 8.50   8.965    247.85     42.70    0.1977
optimum: a = 4.387 nm, b = 6.685 nm, step = 137.03 meV
levels E1, E2, E3 = 86.39, 206.39, 326.39 meV
|z12|, |z23|, |z31| = 1.7187, 2.7112, 0.8057 nm
|product| = 3.7545 nm^3 = 0.13742 l^3
slope of product along family = 4.0e-12 (scaled)
sum-rule limit = 0.15510 l^3 = 4.2376 nm^3
optimum / limit = 0.8860; brute-force limit = 0.15509 l^3
finite-difference |product| = 3.7544 nm^3
oscillator strengths 1-2, 1-3, 2-3 = 0.6512, 0.2862, 1.6205
strength sums from states 1, 2, 3 = 0.9999, 0.9999, 0.9998
mean density = 2.50e+23 m^-3; Fermi energy = 17.10 meV
|chi2| at double resonance = 6.794e-07 m/V
rough bulk GaAs chi2 = 2e-10 m/V; ratio = 3397
driven / resonant chi2: size 0.9971, deviation 0.0596
same deviation at Gamma/2 = 0.0298
Im chi1 = 2.673; absorption length = 2.055 um
deep layer +0.3 nm: E21, E32 = 121.50, 112.59 meV
deep layer +0.3 nm: |chi2| = 4.427e-07 m/V, fraction kept = 0.652
```
